# The 1s eigenvalue and empty levels of hydrogen in LSDA: a numerical check

```python
# Hydrogen atom in LSDA (Slater exchange + PW92 correlation, fully spin-polarised), Hartree units.
# Tested: E is near -0.5 but the eigenvalue eps is not, eps - E = U + Ex/3 + (int n vc - Ec),
# dE/df = eps(f), the Kohn-Sham potential v decays like r^(-2/3) exp(-2 kappa r/3) with
# kappa = sqrt(-2 eps), and it binds finitely many levels, unlike -1/r.
# Symbols: u radial orbital (int u^2 dr = 1), f occupation, n = f u^2/(4 pi r^2), T kinetic,
# V nuclear, U Hartree, Ex, Ec xc energies, w = vH/f - 1/r, x = ln r, l angular momentum.
import numpy as np
from scipy.linalg import solve_banded, eigvalsh_tridiagonal, eigvalsh
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import jn_zeros
from scipy.constants import physical_constants
from pyscf import gto, dft
from pyscf.scf import hf
from pyscf.dft import libxc
hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
h = 0.005
x_far = np.arange(np.log(1e-6), np.log(1e5), h)
r_far = np.exp(x_far)
x = x_far[r_far < 70.0]
r = np.exp(x)
M60 = int(np.sum(r <= 60.0))
A, A1, B1, B2, B3, B4 = 0.015545, 0.20548, 14.1189, 6.1977, 3.3662, 0.62517  # PW92, polarised

def xc(n, corr):
    n = np.maximum(n, 1e-150)
    vx = -(6*n/pi)**(1/3)
    rs = (3/(4*pi*n))**(1/3)
    Q = 2*A*(B1*rs**0.5 + B2*rs + B3*rs**1.5 + B4*rs**2)
    dQ = 2*A*(0.5*B1*rs**-0.5 + B2 + 1.5*B3*rs**0.5 + 2*B4*rs)
    L = np.log1p(1/Q)
    ec = -2*A*(1 + A1*rs)*L
    dec = -2*A*A1*L + 2*A*(1 + A1*rs)*dQ/(Q*(Q + 1))
    return 0.75*vx, vx, corr*ec, corr*(ec - rs*dec/3)

def integ(F):
    G = F*r
    return h*(G.sum() - 0.5*(G[0] + G[-1]))

def outer(F):  # integral from r outwards, trapezoid with Euler-Maclaurin end correction
    G = F*r
    dG = np.gradient(G, h, edge_order=2)
    return h*(np.cumsum(G[::-1])[::-1] - 0.5*G - 0.5*G[-1]) - h*h/12*(dG[-1] - dG)

def fields(p, f, corr):
    w = outer(p/r) - outer(p)/r
    ex, vx, ec, vc = xc(f*p/(4*pi*r*r), corr)
    return w, ex, vx, ec, vc, -(1 - f)/r + f*w + vx + vc

def ground(v, u, eps, steps):  # Numerov matrix, inverse iteration on y = u/sqrt(r)
    y = u/np.sqrt(r)
    for _ in range(steps):
        shift = eps - 0.02
        g = 0.25 + 2*r*r*(v - shift)
        off = -1/h**2 + g/12
        ab = np.array([off, 2/h**2 + 10*g/12, off])
        ab[1, 0] += off[0]*np.exp(-h/2)
        s = 2*r*r*y
        b = 10*s
        b[1:] += s[:-1]
        b[:-1] += s[1:]
        z = solve_banded((1, 1), ab, b/12)
        eps = shift + np.dot(r*r*y, y)/np.dot(r*r*y, z)
        y = z*np.sign(z.sum())/np.sqrt(integ(r*z*z))
    return eps, y*np.sqrt(r)

def parts(u, f, corr):  # T from the gradient of u, independent of the eigenvalue
    p = u*u
    w, ex, vx, ec, vc, v = fields(p, f, corr)
    d = np.gradient(u, h, edge_order=2)
    d[2:-2] = (u[:-4] - 8*u[1:-3] + 8*u[3:-1] - u[4:])/(12*h)
    k = 0.5*(d/r)**2
    o = dict(T=f*(integ(k) + k[0]*r[0]), V=-f*integ(p/r), U=0.5*f*f*integ(p*(1/r + w)),
             Ex=f*integ(p*ex), Ec=f*integ(p*ec), Vc=f*integ(p*vc), u=u, v=v, w=w, f=f)
    o['E'] = o['T'] + o['V'] + o['U'] + o['Ex'] + o['Ec']
    o['hexp'] = (o['T'] + o['V'] + 2*o['U'] + 4*o['Ex']/3 + o['Vc'])/f
    return o

u0 = 2*r*np.exp(-r)

def scf(f, corr):
    u, eps, p = u0, -0.7, u0*u0
    for it in range(300):
        eps, u = ground(fields(p, f, corr)[-1], u, eps, 10 if it == 0 else 4)
        err = np.max(np.abs(u*u - p))
        p = 0.5*(p + u*u)
        if err < 1e-9 and it > 25:
            break
    assert err < 1e-9
    o = parts(u, f, corr)
    o['eps'] = eps
    return o

# functional against libxc
nt = np.logspace(-4, 0, 9)
ref = libxc.eval_xc('LDA_X,LDA_C_PW', np.array([nt, 0*nt]), spin=1, deriv=1)
vr = np.asarray(ref[1][0])
vr = vr[:, 0] if vr.shape[0] == len(nt) else vr[0]
ex, vx, ec, vc = xc(nt, 1)
assert np.allclose(ex + ec, ref[0], rtol=1e-6) and np.allclose(vx + vc, vr, rtol=1e-6)

# bare Coulomb problem and exact density
e_c, u_c = ground(-1/r, r*np.exp(-0.8*r), -0.7, 25)
assert abs(e_c + 0.5) < 1e-7 and np.max(np.abs(u_c - u0)) < 1e-6
z0 = parts(u0, 1.0, 1)
assert abs(z0['T'] - 0.5) < 1e-7 and abs(z0['V'] + 1) < 1e-7 and abs(z0['U'] - 5/16) < 1e-7
assert abs(z0['Ex'] + 81/256*6**(1/3)*pi**(-2/3)) < 1e-7
print(f"bare -1/r: eps = {e_c:.6f} Ha = {e_c*EV:.3f} eV")
print(f"exact density: U = {z0['U']:.5f}, Ex = {z0['Ex']:.5f}, Ec = {z0['Ec']:.5f}, int n vc = {z0['Vc']:.5f} Ha")
print(f"exact density: U+Ex = {z0['U']+z0['Ex']:.5f}, 2U+4Ex/3 = {2*z0['U']+4*z0['Ex']/3:.5f} Ha")
print(f"exact density: E = {z0['E']:.5f}, <h> = {z0['hexp']:.5f} Ha")

# self-consistent atom, two solvers
sol = {}
for name, corr, code in (('x-only', 0, 'LDA_X,'), ('LSDA', 1, 'LDA_X,LDA_C_PW')):
    s = sol[name] = scf(1.0, corr)
    mol = gto.M(atom='H 0 0 0', basis={'H': [[0, [0.01*2.0**k, 1.0]] for k in range(22)]},
                spin=1, verbose=0)
    mf = dft.UKS(mol)
    mf.xc, mf.conv_tol, mf.init_guess = code, 1e-10, '1e'
    mf.grids.atom_grid, mf.grids.prune = (300, 14), None
    eg = mf.kernel()
    assert mf.converged and abs(eg - s['E']) < 2e-5 and abs(mf.mo_energy[0][0] - s['eps']) < 2e-5
    gap = s['U'] + s['Ex']/3 + s['Vc'] - s['Ec']
    assert abs(s['eps'] - s['E'] - gap) < 1e-6
    assert abs(2*s['T'] + s['V'] + s['U'] + s['Ex'] + 3*(s['Vc'] - s['Ec'])) < 1e-6
    print(f"{name}: T = {s['T']:.5f}, V = {s['V']:.5f}, U = {s['U']:.5f}, Ex = {s['Ex']:.5f} Ha")
    print(f"{name}: Ec = {s['Ec']+0.0:.5f}, int n vc = {s['Vc']+0.0:.5f}, eps-E = {gap:.5f} Ha")
    print(f"{name}: E = {s['E']:.5f}, eps = {s['eps']:.5f} Ha; Gaussian basis {eg:.5f}, {mf.mo_energy[0][0]:.5f} Ha")
S = sol['LSDA']
print(f"LSDA: E = {S['E']*EV:.3f} eV, eps = {S['eps']*EV:.3f} eV")
print(f"LSDA: error of E = {100*(1-S['E']/e_c):.2f} %, error of eps = {100*(1-S['eps']/e_c):.1f} %")
print(f"LSDA: U+Exc = {S['U']+S['Ex']+S['Ec']:.5f} Ha, Ex/3 = {S['Ex']/3:.5f}, int n vc - Ec = {S['Vc']-S['Ec']:.5f} Ha")

# order of the response to an orbital change, and the flat shelf vH + vxc
def moved(t):
    u = S['u'] + t*(u0 - S['u'])
    o = parts(u/np.sqrt(integ(u*u)), 1.0, 1)
    return o['E'] - S['E'], o['hexp'] - S['hexp']
(a2, b2), (a1, b1) = moved(0.1), moved(0.05)
assert a1 > 0 and abs(a2/a1 - 4) < 0.15 and abs(b2/b1 - 2) < 0.1
print(f"doubling an orbital change: dE ratio = {a2/a1:.3f}, d<h> ratio = {b2/b1:.3f}")
print(f"relaxation from exact density: dE = {S['E']-z0['E']:.5f}, d<h> = {S['eps']-z0['hexp']:.5f} Ha")
shelf = S['v'] + 1/r
mean = integ(S['u']**2*shelf)
spread = np.sqrt(integ(S['u']**2*(shelf - mean)**2))
ovl = integ(S['u']*u0)
assert spread < 0.25*mean and ovl > 0.99
print(f"vH+vxc: mean = {mean:.4f}, spread = {spread:.4f} Ha; overlap with exact 1s = {ovl:.5f}")
print("vH+vxc at r = 0.1,1,2,4,8 bohr:", np.round(np.interp([0.1, 1, 2, 4, 8], r, shelf), 4), "Ha")

# Janak's theorem
slope = (scf(1.005, 1)['E'] - scf(0.995, 1)['E'])/0.01
assert abs(slope - S['eps']) < 2e-5
t, wt = np.polynomial.legendre.leggauss(12)
t, wt = 0.5*(t + 1), 0.5*wt
avg = sum(wi*3*ti**2*scf(ti**3, 1)['eps'] for ti, wi in zip(t, wt))
assert abs(avg - S['E']) < 1e-5
frac = {f: scf(f, 1) for f in (0.001, 0.1, 0.25, 0.5, 0.75)}
assert frac[0.1]['eps'] < frac[0.001]['eps'] < -0.5 and frac[0.1]['eps'] < frac[0.25]['eps']
fx = scf(0.001, 0)['eps']
assert abs(fx - (-0.5 + 0.002*z0['U'] + 4/3*z0['Ex']*0.1)) < 2e-3  # second order in f^(1/3) omitted
print(f"dE/df at f=1 = {slope:.5f} Ha, int_0^1 eps df = {avg:.5f} Ha")
for f, o in frac.items():
    print(f"f = {f}: eps = {o['eps']:.5f}, E = {o['E']:.5f} Ha")

# tail
kap = np.sqrt(-2*S['eps'])
i = int(np.argmin(abs(r - 30)))
assert np.all(S['v'][:M60] < 0)
du = np.gradient(np.log(S['u'][:M60]), h)[i]/r[i]
dv = np.gradient(np.log(-S['v'][:M60]), h)[i]/r[i]
rs = (3*r[i]**2/S['u'][i]**2)**(1/3)
lim = -4/3*(0.75*(9/(2*pi**2))**(1/3) + A1/B4)
wa = -S['u'][i]**2*(1 - 1/(kap*r[i]))/(4*kap**2*r[i]**2)
assert abs(du/kap + 1) < 1e-4 and abs(dv/(2*kap/3 + 2/(3*r[i])) + 1) < 2e-3
assert abs(rs*S['v'][i]/lim - 1) < 1e-2 and abs(S['w'][i]/wa - 1) < 1e-2
print(f"kappa = {kap:.5f}, 2kappa/3 = {2*kap/3:.5f} 1/bohr; tail point r = {r[i]:.2f} bohr")
print(f"dln u/dr = {du:.5f}; dln|v|/dr = {dv:.5f}, predicted {-2*kap/3-2/(3*r[i]):.5f} 1/bohr")
print(f"rs = {rs:.3e} bohr, rs*v = {rs*S['v'][i]:.4f}, limit {lim:.4f} Ha bohr; vH-1/r = {S['w'][i]:.3e} Ha")
print("-r v at r = 1,5,10,20,30 bohr:", " ".join(f"{q:.3e}" for q in np.interp([1, 5, 10, 20, 30], r, -r*S['v'])), "Ha bohr")

# counting bound levels
def extend(o):
    v = -(1 - o['f'])/r_far
    v[:M60] = o['v'][:M60]
    return v

def box_count(v, l, R, e=0.0):  # levels below e in a box, from the inertia of the matrix
    m = r_far < R
    d = 1/h**2 + 0.5*(l + 0.5)**2 + r_far[m]**2*(v[m] - e)
    return len(eigvalsh_tridiagonal(d, np.full(m.sum() - 1, -0.5/h**2), select='v', select_range=(-1e6, 0.0)))

def shoot(spl, l, k):  # regular solution at energy -k^2/2; returns u and r du/dr
    xs = np.linspace(np.log(1e-4), x[M60 - 1], 1500)
    rhs = lambda q, y: [y[1], y[1] + (l*(l + 1) + 2*np.exp(q)*spl(q) + k*k*np.exp(2*q))*y[0]]
    return solve_ivp(rhs, xs[[0, -1]], [1.0, l + 1 - 1e-4/(l + 1)], t_eval=xs, method='DOP853', rtol=1e-9, atol=1e-9).y

boxes = (100, 400, 1600)
coul = [box_count(-1/r_far, 0, R) for R in boxes]
assert coul == [int(np.sum(jn_zeros(1, 60) < np.sqrt(8*R))) for R in boxes]
half = [box_count(extend(frac[0.5]), 0, R) for R in boxes]
assert abs(half[2] - half[1] - (np.sqrt(4*1600) - np.sqrt(4*400))/pi) < 1
print(f"s levels in boxes {boxes} bohr: -1/r {coul}, LSDA f=0.5 {half}")
R6 = r[M60 - 1]
sel = np.where((r > 1e-4) & (r <= 60))[0][::3]
for name, s in sol.items():
    ve, strength = extend(s), -2*r[:M60]**2*s['v'][:M60]
    spl = CubicSpline(x[:M60], r[:M60]*s['v'][:M60])
    barg = h*np.sum(strength)
    assert strength.max() < 2.5**2 and box_count(ve, 2, 1e5) == 0
    print(f"{name}: max 2r^2|v| = {strength.max():.3f}, R0 = {r[:M60][strength > 0.25][-1]:.2f} bohr, int 2r|v| dr = {barg:.3f}")
    for l in (0, 1):
        uu, pp = shoot(spl, l, 0.0)
        nodes = int(np.sum(uu[1:]*uu[:-1] < 0)) + int(uu[-1]*(l*uu[-1] + pp[-1]) < 0)
        rr = r[sel]
        q = np.sqrt(-2*s['v'][sel]*rr*3*h)
        G = np.minimum.outer(rr, rr)**(l + 1)/np.maximum.outer(rr, rr)**l/(2*l + 1)
        lam = eigvalsh(q[:, None]*G*q[None, :])[::-1]
        cnt = [box_count(ve, l, R) for R in boxes + (1e5,)]
        assert cnt[2] == cnt[3] == nodes == int(np.sum(lam > 1)) and nodes <= barg/(2*l + 1)
        for k in (0, 1):
            assert box_count(ve*1.02/lam[k], l, 1e5) == k + 1 and box_count(ve*0.98/lam[k], l, 1e5) == k
        print(f"{name} l={l}: boxes(+1e5) {cnt}, nodes {nodes}, lambda {np.round(lam[:3], 4)}, bound {barg/(2*l+1):.2f}")
        if l == 0:
            print(f"{name}: s-wave scattering length = {R6*(1 - uu[-1]/pp[-1]):.2f} bohr")
            if nodes == 2:
                def mismatch(k):
                    y = shoot(spl, 0, k)
                    return y[1, -1] + k*R6*y[0, -1]
                e2 = -0.5*brentq(mismatch, 1e-8, 0.5, xtol=1e-10)**2
                assert box_count(ve, 0, 1e5, 1.2*e2) == 1 and box_count(ve, 0, 1e5, 0.8*e2) == 2
                print(f"{name}: second s level = {e2:.3e} Ha; Coulomb 2s = {e_c/4:.4f} Ha")
print("OK")
```

Running it gives:

```
bare -1/r: eps = -0.500000 Ha = -13.606 eV
exact density: U = 0.31250, Ex = -0.26804, Ec = -0.02218, int n vc = -0.02545 Ha
exact density: U+Ex = 0.04446, 2U+4Ex/3 = 0.26762 Ha
exact density: E = -0.47772, <h> = -0.25783 Ha
x-only: T = 0.45708, V = -0.95547, U = 0.29456, Ex = -0.25324 Ha
x-only: Ec = 0.00000, int n vc = 0.00000, eps-E = 0.21015 Ha
x-only: E = -0.45708, eps = -0.24693 Ha; Gaussian basis -0.45708, -0.24693 Ha
LSDA: T = 0.46667, V = -0.96565, U = 0.29839, Ex = -0.25642 Ha
LSDA: Ec = -0.02170, int n vc = -0.02492, eps-E = 0.20969 Ha
LSDA: E = -0.47871, eps = -0.26902 Ha; Gaussian basis -0.47871, -0.26902 Ha
LSDA: E = -13.026 eV, eps = -7.320 eV
LSDA: error of E = 4.26 %, error of eps = 46.2 %
LSDA: U+Exc = 0.02027 Ha, Ex/3 = -0.08547, int n vc - Ec = -0.00322 Ha
doubling an orbital change: dE ratio = 3.999, d<h> ratio = 2.008
relaxation from exact density: dE = -0.00099, d<h> = -0.01119 Ha
vH+vxc: mean = 0.2300, spread = 0.0247 Ha; overlap with exact 1s = 0.99882
vH+vxc at r = 0.1,1,2,4,8 bohr: [0.1454 0.2547 0.2203 0.1723 0.1164] Ha
dE/df at f=1 = -0.26902 Ha, int_0^1 eps df = -0.47871 Ha
f = 0.001: eps = -0.54354, E = -0.00053 Ha
f = 0.1: eps = -0.62814, E = -0.06141 Ha
f = 0.25: eps = -0.59263, E = -0.15349 Ha
f = 0.5: eps = -0.49047, E = -0.28936 Ha
f = 0.75: eps = -0.37813, E = -0.39796 Ha
kappa = 0.73351, 2kappa/3 = 0.48900 1/bohr; tail point r = 29.95 bohr
dln u/dr = -0.73351; dln|v|/dr = -0.51111, predicted -0.51126 1/bohr
rs = 1.326e+07 bohr, rs*v = -1.2072, limit -1.2079 Ha bohr; vH-1/r = -5.721e-22 Ha
-r v at r = 1,5,10,20,30 bohr: 7.453e-01 2.205e-01 2.957e-02 3.068e-04 2.662e-06 Ha bohr
s levels in boxes (100, 400, 1600) bohr: -1/r [8, 17, 35], LSDA f=0.5 [6, 13, 25]
x-only: max 2r^2|v| = 2.289, R0 = 11.82 bohr, int 2r|v| dr = 5.874
x-only l=0: boxes(+1e5) [1, 1, 1, 1], nodes 1, lambda [3.5441 0.9044 0.4003], bound 5.87
x-only: s-wave scattering length = -13.70 bohr
x-only l=1: boxes(+1e5) [0, 0, 0, 0], nodes 0, lambda [0.6646 0.3328 0.1983], bound 1.96
LSDA: max 2r^2|v| = 2.559, R0 = 12.42 bohr, int 2r|v| dr = 6.397
LSDA l=0: boxes(+1e5) [1, 1, 1, 1], nodes 1, lambda [3.8856 0.9772 0.432 ], bound 6.40
LSDA: s-wave scattering length = -76.41 bohr
LSDA l=1: boxes(+1e5) [0, 0, 0, 0], nodes 0, lambda [0.7336 0.3621 0.2151], bound 2.13
OK
```
